Linewidth enhancement at the gain peak of a quantum-dot ensemble

A laser's gain medium contains many quantum dots. Each has a ground transition of energy E_j = E0 + x, where the offset x varies from dot to dot with normalized distribution p(x). The linewidth enhancement factor α compares the changes of refractive index n and power gain g when the carrier number N changes:

α = −2k0 (dn/dN)/(dg/dN), k0 = ω/c.

The problem is to find α at the gain peak, first for ground transitions alone and then with a higher transition present. Fields vary as exp(−iωt), E = ħω is the photon energy, and δ = E − E0. SI formulas are used, with energies in meV.

**(a) Find the linear susceptibility of identical two-level dots with inversion w and dephasing energy Γ.**

Let levels 1 and 2 have energies 0 and E_j, and let d be the dipole element along the field F(t) = F0 cos ωt. The Hamiltonian has H21 = −dF. With dephasing, the density matrix obeys

ħ dρ21/dt = −(iE_j + Γ)ρ21 + i dF(ρ11 − ρ22).

To first order in the field the populations keep their values, so ρ11 − ρ22 = −w. For electron and hole occupations f_e and f_h, w = f_e + f_h − 1: the upper state is filled with probability f_e, the lower with 1 − f_h.

Write F = (F0/2)(e^(−iωt) + e^(iωt)) and ρ21 = a e^(−iωt) + c e^(iωt). Matching the two exponentials gives

a [i(E_j − E) + Γ] = −i d w F0/2,
c [i(E_j + E) + Γ] = −i d w F0/2.

Dividing by i,

a = −(d w F0/2)/(E_j − E − iΓ),
c = −(d w F0/2)/(E_j + E − iΓ).

The dipole is d(ρ21 + ρ21*) = Re[2d(a + c*)e^(−iωt)]. For n_t transitions per volume,

χ = −(n_t d²w/ε0) [1/(E_j − E − iΓ) + 1/(E_j + E + iΓ)].

An empty dot, w = −1, has Im χ > 0 near resonance, which is absorption. The second term is non-resonant, smaller by about Γ/(2E0) at the line centre. It is dropped here (the rotating-wave approximation) and sized in part (h).

**(b) Express α through χ, and say what it does to the laser linewidth.**

Let the background index n_b be real and |χ| ≪ n_b². The complex index is √(n_b² + χ) ≈ n_b + χ/(2n_b). A wave exp(ik0 n_c z) has power gain g = −2k0 Im n_c, so

dn/dN = Re χ′/(2n_b), dg/dN = −k0 Im χ′/n_b,

where the prime on χ means d/dN at fixed E. Therefore

α = −2k0 [Re χ′/(2n_b)] / [−k0 Im χ′/n_b] = Re χ′/Im χ′.

Per unit length, a carrier change shifts the phase by k0 δn and the logarithm of the amplitude by δg/2. Their ratio is 2k0 δn/δg = −α. Suppose spontaneous emission adds a small field ε at random angle θ to a laser field of amplitude A. It shifts the phase directly by (ε/A) sin θ and the log amplitude by (ε/A) cos θ. When the gain has restored the amplitude, the restoring change −(ε/A) cos θ has brought a phase α(ε/A) cos θ. The mean squared total phase step is (ε²/2A²)(1 + α²), because the cross term averages to zero. At a given emission rate and power, the phase-diffusion linewidth is thus multiplied by 1 + α².

**(c) Let p be even and fall monotonically on each side of its centre, and let all dots share one inversion w > 0. Where is the gain peak, and what is α there?**

Define

L(δ) = ∫ p(x) dx/(x − δ − iΓ) = R(δ) + iI(δ).

Then χ = −K w L(δ), with K > 0 fixed. If only w depends on N, χ′ = −K w′L and α = R/I. Replacing x by −x in L(−δ) and using p(−x) = p(x),

L(−δ) = ∫ p(x) dx/(−x + δ − iΓ) = −∫ p(x) dx/(x − δ + iΓ) = −L(δ)*.

So R is odd, I is even, and R(0) = 0.

Symmetry makes δ = 0 a stationary point of the gain, but not yet its maximum. For that, write p as a mixture of centred boxes of half width a and height 1/(2a):

p(x) = ∫ from |x| to ∞ of [−p′(a)] da.

The box of half width a has weight −2a p′(a) ≥ 0; a jump in p contributes a box directly. For one box,

I_a(δ) = (1/2a)[arctan((a − δ)/Γ) + arctan((a + δ)/Γ)],

dI_a/dδ = (Γ/2a){1/[(a + δ)² + Γ²] − 1/[(a − δ)² + Γ²]}.

For δ > 0, a + δ exceeds |a − δ|, so the derivative is negative. Every box response, and hence the mixture, peaks at the centre. With the slow factor E in k0 neglected, the gain peak is at δ = 0 and

α(peak) = 0.

Dots above and below the photon energy change the index by equal and opposite amounts, while their gain changes add.

Symmetry of p alone does not suffice. Take Γ = 5 meV and two equal Gaussian groups at ±25 meV, each with standard deviation 10 meV. A numerical maximum search finds peaks at ∓24.82 meV with α = ±0.219, upper signs together. At the lower peak the other half of the dots lies about 50 meV higher and gives R a positive contribution near 0.5/50 = 0.01 /meV. A skewed distribution also fails: with 70% of the dots at 0 (deviation 12 meV) and 30% at 25 meV (deviation 20 meV), the peak is at 1.53 meV and α = 0.071.

**(d) For a Gaussian p of standard deviation σ, find L, and its slope and curvature at the centre.**

Put ζ = δ + iΓ and z = ζ/(σ√2). The Faddeeva function is W(z) = (i/π)∫ e^(−t²) dt/(z − t) for Im z > 0. With x = σ√2 t,

L = [1/(σ√(2π))] ∫ e^(−t²) dt/(t − z) = i√(π/2) W(z)/σ.

At the centre, with y = Γ/(σ√2),

I0 ≡ I(0) = √(π/2) e^(y²) erfc(y)/σ.

In this part and below, a prime on L, R or I means d/dδ. Integrating by parts, with p′ = −xp/σ²,

L′ = ∫ p dx/(x − ζ)² = ∫ p′ dx/(x − ζ) = −(1/σ²)∫ xp dx/(x − ζ) = −(1 + ζL)/σ².

The last step uses x = (x − ζ) + ζ. At the centre L = iI0 and ζ = iΓ, so ζL = −ΓI0. Differentiating once more gives L″ = −(L + ζL′)/σ². Hence

R′(0) = −(1 − ΓI0)/σ², I″(0) = −[I0 + ΓR′(0)]/σ².

Since ΓI0 = ∫ p Γ²/(x² + Γ²) dx < 1, R′(0) is negative. Near the centre α ≈ R′(0)δ/I0, positive on the low-energy side and negative on the high-energy side. The zero belongs to one photon energy, not to the whole gain band.

For σ = 15 meV (full width at half maximum 35.3 meV) and Γ = 5 meV, I0 = 0.06526 /meV. Then R′(0) = −(1 − 0.326)/225 = −0.00299 /meV² and I″(0) = −(0.06526 − 0.01497)/225 = −2.235×10⁻⁴ /meV³.

**(e) Add an excited transition higher by Δ in every dot, with the same line shape. What α does it add at the ground line's centre?**

Let s be its total strength (number of transitions times d²) relative to the ground transition, and let w_G, w_E be the inversions. Then

χ = −K[w_G L(δ) + s w_E L(δ − Δ)].

With the differential strength r = s(dw_E/dN)/(dw_G/dN),

α(δ) = Re[L(δ) + rL(δ − Δ)] / Im[L(δ) + rL(δ − Δ)].

At δ = 0 the ground line gives nothing to the numerator:

α(0) = r R(−Δ)/[I0 + r I(−Δ)].

For Δ much larger than σ and Γ, expand 1/(x + Δ − iΓ) in (x − iΓ)/Δ and average with ⟨x⟩ = 0 and ⟨x²⟩ = σ²:

R(−Δ) ≈ (1/Δ)[1 + (σ² − Γ²)/Δ²], I(−Δ) ≈ Γ/Δ².

To leading order

α ≈ r/(Δ I0).

The index response falls as 1/Δ but the gain response as 1/Δ², so a distant transition acts mainly on the index. A transition above the laser line gives positive α when r > 0; one below gives negative α, because R is odd.

If Γ ≪ σ, I0 → √(π/2)/σ and α ≈ 0.80 rσ/Δ. If Γ ≫ σ, I0 → 1/Γ and α ≈ rΓ/Δ. In this leading order a broader ground line at fixed r and Δ gives larger α, since its peak gain responds less to carriers. The trend lasts only while rI(−Δ) is small compared with I0. For σ = 15 meV and Δ = 70 meV, α(0) stops rising with Γ near 20 to 25 meV at r ≈ 3, and already near 10 meV at r ≈ 7.7.

**(f) Find r when carriers are in thermal equilibrium inside each dot.**

Assume that all dots have equal mean filling, that electrons and holes are equally distributed, and that each takes half the splitting Δ. Fermi occupations are used for the mean filling, which is an approximation for a dot holding a small whole number of carriers. Let f be the ground occupation and o = f/(1 − f) its odds. With b = exp(−Δ/2kT), the excited odds are bo. Each occupation responds to the Fermi level F as df/dF = f(1 − f)/kT. Since w = 2f − 1 for each transition,

r = s f_E(1 − f_E)/[f(1 − f)] = s [bo/(1 + bo)²][(1 + o)²/o] = s b(1 + o)²/(1 + bo)².

Now 1 + o = 1/(1 − f) and 1 + bo = (1 − f + bf)/(1 − f), so

r = s b/[1 − f(1 − b)]².

It rises from sb in an empty dot to s/b in a full one. When the ground level is nearly full, added carriers go mostly to the excited level: they change the index but hardly the ground gain.

At fixed f, dr/db = s(1 − f − fb)/(1 − f + fb)³. So r is largest at b = (1 − f)/f, which means bo = 1, a half-filled excited level.

**(g) Does the excited line move the gain peak, and up to what filling is the ground peak the higher one?**

The gain is proportional to G(δ) = w_G I(δ) + s w_E I(δ − Δ). Setting G′ = 0, with the ground line expanded about its centre and the slope of the excited wing held constant, gives

δ_p ≈ s w_E I′(−Δ)/[w_G |I″(0)|].

From part (d), I′(−Δ) = [ΔI(−Δ) − ΓR(−Δ)]/σ². An absorbing excited level, w_E < 0, pushes the peak down in energy. The estimate fails near transparency, where w_G → 0.

The two lines have the same shape, so when s w_E = w_G the gain spectrum is symmetric about Δ/2 and its two peaks are equal. With w_G = (o − 1)/(o + 1), w_E = (bo − 1)/(bo + 1) and s = 2,

2(bo − 1)(o + 1) = (o − 1)(bo + 1),
2bo² + 2bo − 2o − 2 = bo² + o − bo − 1,
bo² − 3(1 − b)o − 1 = 0.

The positive root marks the end of the range. Beyond it the highest gain is at δ ≈ Δ, where the ground line lies below the laser line and

α(Δ) = −R(−Δ)/[r I0 + I(−Δ)],

which is negative in this two-transition model.

**(h) Evaluate the result for a room-temperature dot laser near 1300 nm, and size what was left out.**

Take σ = 15 meV, Γ = 5 meV, Δ = 70 meV, s = 2, T = 300 K and f = 0.8. The photon energy is 953.7 meV and kT = 25.85 meV, so b = exp(−35/25.85) = 0.258 and

r = 2 × 0.2582/(1 − 0.8 × 0.7418)² = 0.516/0.1653 = 3.12.

The Faddeeva function gives R(−Δ) = 0.01496 /meV and I(−Δ) = 0.00120 /meV. Then

α(0) = 3.124 × 0.01496/(0.06526 + 3.124 × 0.00120) = 0.0467/0.0690 = 0.68.

The leading estimate r/(ΔI0) is also 0.68, but such close agreement is accidental: it neglects an increase of about 5% in the index response and one of about 6% in the gain response, which nearly cancel. Here w_E = 0.016, so the peak moves by only 0.01 meV. The linewidth factor is 1 + α² = 1.46, against 1 for the ground line alone.

For other fillings, with the peak found numerically:

f = 0.60: r = 1.68, δ_p = −0.79 meV, α = 0.40
f = 0.70: r = 2.24, δ_p = −0.23 meV, α = 0.50
f = 0.85: r = 3.78, δ_p = 0.10 meV, α = 0.81

At f = 0.60, α at the unshifted centre would be 0.37; the rest comes from the peak shift. The quadratic of part (g) gives o = 9.05, or f = 0.900. There r = 4.68. Each peak is pulled about 0.19 meV toward the other, and α changes from about 0.98 at the ground peak to about −0.04 at the excited peak (−0.05 at the unshifted centre δ = Δ). Still higher levels, absent here, would add positive terms, which can make α positive at the excited peak too.

For the absolute gain, take dipole length ℓ = d/e = 0.6 nm, 5×10¹⁰ dots per cm² in a 5 nm layer, two ground transitions per dot and n_b = 3.5. Then K = 2(10⁻⁴ nm⁻³)e²ℓ²/ε0 = 1.30 meV, and k0 K G/n_b gives a material gain of about 700 /cm.

One omitted effect is **carrier exchange between dots**. With one Fermi level for the ensemble, and each carrier level shifted by x/2, low-energy dots are fuller. To first order in x the inversion carries a factor 1 − cx and its derivative a factor 1 + ax, where

c = f(1 − f)/[kT(2f − 1)] = 0.0103 /meV,
a = (2f − 1)/(2kT) = 0.0116 /meV.

Since ∫ xp dx/(x − ζ) = 1 + ζL, the gain condition becomes I″(0)δ = c[I0 + ΓR′(0)], so δ = −cσ² = −2.3 meV. The shift adds R′(0)δ/I0 = 0.11 to α, and the asymmetric derivative adds a(1 − ΓI0)/I0 = 0.12. A numerical sum over the ensemble gives α = 0.22 for the ground line alone, with its peak at −2.2 meV. With the excited line included, α rises from 0.68 to 0.87.

The following effects, each taken separately at f = 0.8, are smaller:

- Splittings of 50 meV for electrons and 20 meV for holes, at the same carrier number per dot, give 0.69.
- If Coulomb interaction moves the ground line by η = −2.5 meV per unit w (an illustrative size), χ′ gains a term from L′, and α of the ground line alone changes by −w_G ηR′(0)/I0 = −0.07.
- For a wetting layer, take parabolic two-dimensional bands of masses 0.07 and 0.4 electron masses, with edges 150 meV above the dot ground levels and the same Fermi level for both carriers. With the dots' dipole and a common detuning of 300 meV, filling adds about 0.09. Free-carrier motion, χ = −e²n_c/(ε0mω²) for density n_c and mass m, adds about 0.03. The detuning of vertical transitions grows with wave vector, and the in-plane hole mass of a strained layer can be well below 0.4; both reduce the filling term. Charge neutrality is not imposed either, so these are rough sizes.
- Carriers bound in the dots also respond almost as free carriers, because the photon energy far exceeds their binding energy. With the same masses and the same free-carrier formula, the carriers added to the two ground and four excited states of each band add about 0.12 (0.10 from electrons, 0.02 from holes), four times the wetting-layer free-carrier term. A term of this kind remains even when only ground levels are filled. Band-edge masses are doubtful at this photon energy, so this too is a rough size.
- The non-resonant terms of part (a) add 0.03. The factor E in the gain moves the peak up by 0.3 meV and changes α by −0.01.
- At 350 K, with f, σ and Γ held fixed, α is 0.67. It hardly moves because b = 0.258 is close to (1 − f)/f = 0.25, where r is stationary.

These parameters are rough typical values for InAs dots in GaAs-based lasers. Real dots have more closely spaced hole levels, several excited transitions and unequal splittings. The further transitions matter: one lying 140 meV above the ground line, with relative strength 3, the same line shape and equal electron and hole shares of the energy, has r = 3.1 and would raise α at f = 0.8 from 0.68 to about 1.0. Measured α in such lasers is often of order one or below, and can be much larger when the ground gain saturates; in the model α also rises with filling above f = 0.6, but only to about 1 before the excited peak takes over. Close to transparency it is raised instead by the downward shift of the gain peak. The model does not predict a particular device. At room temperature carriers can pass between dots, so equal filling is doubtful; replacing it by a common Fermi level moves the example by about 0.2.

For a fixed number of dots and a fixed required ground gain, with Δ, Γ and T unchanged, narrowing p lowers α twice in the equal-filling model: I0 rises, and the smaller inversion needed lowers f and hence r.
